# Acoustic Reflection from a Massless Spring Interface between Identical Media: a numerical check

```python
# Result under test: two identical elastic media (impedance Z) joined by a
# massless spring layer (stiffness per area K) reflect a normally incident
# plane wave, time factor exp(-i w t), with displacement coefficient
#     R = -i w Z / (2 K - i w Z),   T = 1 - R,   corner w_c = 2 K / Z.
# Independent roads: (a) time stepping of the elastic equations on a lattice,
# (b) the boundary problem of a real elastic layer, with no spring law in it.
import numpy as np
from scipy.constants import giga, nano, pico, micro, mega
from scipy.optimize import minimize_scalar


def spring_R(w, K, Z):
    return -1j * w * Z / (2 * K - 1j * w * Z)


def infer_K(abs_R, w, Z):
    return 0.5 * w * Z * np.sqrt(1 / abs_R**2 - 1)


def layer_RT(w, modulus, density, thickness, Z_left, Z_right=None):
    """Reflection and transmission of an elastic layer between half-spaces."""
    Z_right = Z_left if Z_right is None else Z_right
    modulus = complex(modulus)
    z = np.sqrt(density * modulus) / Z_left
    zr = Z_right / Z_left
    phase = np.exp(1j * w * thickness * np.sqrt(density / modulus))
    # unknowns: reflected, forward in layer, backward in layer, transmitted
    A = np.array([[-1, 1, 1, 0],
                  [1, z, -z, 0],
                  [0, phase, 1 / phase, -1],
                  [0, z * phase, -z / phase, -zr]], dtype=complex)
    sol = np.linalg.solve(A, np.array([1, 1, 0, 0], dtype=complex))
    return sol[0], sol[3]


# ---- (a) lattice time stepping, units with density = modulus = 1 ----
dx = 0.02
dt = dx
n_left, n_right, n_steps = 4000, 2000, 2600
x_v = (np.arange(n_left + n_right) - n_left + 0.5) * dx
x_s = 0.5 * (x_v[1:] + x_v[:-1])
i_face = n_left - 1
i_L, i_R = n_left - 500, n_left + 499


def simulate(profile, K):
    """Right-going velocity profile sent onto a spring of stiffness K at x=0."""
    compliance = np.full(len(x_s), dx)
    compliance[i_face] += 1 / K
    v = profile(x_v)
    s = -profile(x_s - dt / 2)
    rec = np.empty((n_steps, 4))
    for n in range(n_steps):
        v[1:-1] += (s[1:] - s[:-1]) * dt / dx
        rec[n] = v[i_L], v[i_R], v[i_face], s[i_face]
        s += dt * (v[1:] - v[:-1]) / compliance
    return (np.arange(n_steps) + 1) * dt, rec


def pulse(x):
    return np.exp(-(x + 20)**2 / (2 * 0.5**2))


def step(x):
    return np.where(x < -20, 1.0, 0.0)


K_lat = 0.5                      # corner frequency 2K/Z = 1 in lattice units
t, rec = simulate(pulse, K_lat)
early = t < 20
lattice_error = 0.0
for w in (0.3, 1.0, 2.5):
    wave = np.exp(1j * w * t)
    incident = np.sum((rec[:, 0] * wave)[early])
    R_lat = np.sum((rec[:, 0] * wave)[~early]) / incident
    R_lat *= np.exp(2j * w * x_v[i_L])
    T_lat = np.sum(rec[:, 1] * wave) / incident
    T_lat *= np.exp(-1j * w * (x_v[i_R] - x_v[i_L]))
    R_formula = spring_R(w, K_lat, 1.0)
    lattice_error = max(lattice_error, abs(R_lat - R_formula),
                        abs(T_lat - (1 - R_formula)))
    assert abs(abs(R_lat)**2 + abs(T_lat)**2 - 1) < 1e-3
    assert abs(infer_K(abs(R_lat), w, 1.0) / K_lat - 1) < 5e-3
    # reflected displacement leads the incident one by arctan(w_c / w)
    assert abs(-np.angle(R_lat) - np.arctan(1 / w)) < 2e-3
assert lattice_error < 1e-3      # lattice error is of order (w dx)^2

# free-surface limit: full echo of same sign, doubled velocity, no stress
t, rec = simulate(pulse, 1e-4)
echo = pulse(-x_v[i_L] - t)
assert np.max(np.abs(rec[~early, 0] - echo[~early])) < 2e-3
face_velocity_ratio = np.max(rec[:, 2])
assert abs(face_velocity_ratio - 2) < 5e-3
assert np.max(np.abs(rec[:, 3])) < 1e-3 and np.max(np.abs(rec[:, 1])) < 1e-3
# perfect-bond limit: no echo, unchanged transmitted pulse
t, rec = simulate(pulse, 1e4)
assert np.max(np.abs(rec[~early, 0])) < 1e-3
assert np.max(np.abs(rec[:, 1] - pulse(x_v[i_R] - t))) < 1e-3
# step response: exponential build-up behind and decay of the echo
t, rec = simulate(step, K_lat)
tau = t - 20 - x_v[i_R]
late = tau > 0
step_error = np.max(np.abs(rec[late, 1] - (1 - np.exp(-tau[late]))))
tau = t - 20 + x_v[i_L]
late = tau > 0
step_error = max(step_error,
                 np.max(np.abs(rec[late, 0] - 1 - np.exp(-tau[late]))))
assert step_error < 2e-3

# ---- worked example: tungsten films with a soft residue at the bond ----
rho_W, C11, C12, C44 = 19300.0, 520 * giga, 200 * giga, 160 * giga   # rough
M_l, rho_l, d_l = 10 * giga, 1200.0, 2 * nano                      # assumed
film = 500 * nano
Z = np.sqrt(rho_W * C11)
c = np.sqrt(C11 / rho_W)
K = M_l / d_l
w_c = 2 * K / Z
f_c = w_c / (2 * np.pi)
c_l = np.sqrt(M_l / rho_l)
Z_l = rho_l * c_l
K_unit = giga / nano

# ---- (b) elastic layer tests ----
R_spring = spring_R(w_c, K, Z)
layer_errors = [abs(layer_RT(w_c, K * d, rho_l, d, Z)[0] - R_spring)
                for d in (d_l, d_l / 10)]
assert layer_errors[1] < 1e-3
assert 8 < layer_errors[0] / layer_errors[1] < 12
# inertia factor 1 - (Z_l/Z)^2 at low frequency, on a deliberately heavy layer
heavy = (0.5 * Z)**2 / M_l
w_low = 1e-4 * w_c
inertia_ratio = layer_RT(w_low, M_l, heavy, d_l, Z)[0] / spring_R(w_low, K, Z)
assert abs(inertia_ratio - 0.75) < 1e-3


def sensitivity(Omega):
    """d|R| / d ln K by finite difference on a nearly massless layer."""
    h = 1e-3
    up = abs(layer_RT(Omega * w_c, M_l * np.exp(h), 1.0, d_l, Z)[0])
    down = abs(layer_RT(Omega * w_c, M_l * np.exp(-h), 1.0, d_l, Z)[0])
    return (up - down) / (2 * h)


for Omega in (0.2, 1.0, 4.0):
    r = abs(spring_R(Omega * w_c, K, Z))
    assert abs(sensitivity(Omega) + r * (1 - r**2)) < 1e-4
best = minimize_scalar(sensitivity, bounds=(0.1, 3), method="bounded",
                       options={"xatol": 1e-7})
assert abs(best.x - 1 / np.sqrt(2)) < 1e-3
f_best = f_c / np.sqrt(2)
w_b = 2 * np.pi * f_best
R_b = abs(spring_R(w_b, K, Z))
assert abs(R_b - 1 / np.sqrt(3)) < 1e-12
# half-wave layer: transparent, though the spring model reflects nearly all
f_half = c_l / (2 * d_l)
R_half_layer = abs(layer_RT(2 * np.pi * f_half, M_l, rho_l, d_l, Z)[0])
R_half_spring = abs(spring_R(2 * np.pi * f_half, K, Z))
assert R_half_layer < 1e-6 and R_half_spring > 0.99

print(f"largest lattice error in R and T: {lattice_error:.1e}")
print(f"largest lattice error in step response: {step_error:.1e}")
print(f"free limit, velocity half a cell off face / incident: {face_velocity_ratio:.4f}")
print(f"layer-spring difference in R at corner, 2 nm: {layer_errors[0]:.2e}")
print(f"same for 0.2 nm at equal K: {layer_errors[1]:.2e}")
print(f"heavy-layer test, R layer / R spring: {inertia_ratio.real:.4f}")
print(f"W density (rough): {rho_W:.0f} kg/m3")
print(f"W C11, C12, C44 (rough): {C11/giga:.0f}, {C12/giga:.0f}, "
      f"{C44/giga:.0f} GPa")
print(f"W anisotropy ratio 2C44/(C11-C12): {2*C44/(C11-C12):.3f}")
print(f"W longitudinal speed: {c:.0f} m/s")
print(f"W impedance Z: {Z/mega:.1f} MPa s/m")
print(f"residue modulus, density, thickness (assumed): {M_l/giga:.0f} GPa, "
      f"{rho_l:.0f} kg/m3, {d_l/nano:.0f} nm")
print(f"residue impedance: {Z_l/mega:.2f} MPa s/m")
print(f"(Z_l/Z)^2: {(Z_l/Z)**2:.2e}")
print(f"spring stiffness K: {K/K_unit:.2f} GPa/nm = {K:.2e} N/m3")
print(f"corner angular frequency: {w_c:.3e} rad/s")
print(f"corner frequency: {f_c/giga:.2f} GHz")
print(f"relaxation time 1/w_c: {1/w_c/pico:.2f} ps")
print(f"film thickness (chosen): {film/nano:.0f} nm")
print(f"echo round trip 2h/c: {2*film/c/pico:.1f} ps")
print("f/GHz, f/f_c, |R|, lead/deg, |T|, |R| layer, inferred K/(GPa/nm):")
for f in (1 * giga, f_best, f_c, 50 * giga, 100 * giga):
    w = 2 * np.pi * f
    R = spring_R(w, K, Z)
    r_layer = abs(layer_RT(w, M_l, rho_l, d_l, Z)[0])
    print(f"  {f/giga:6.2f} {f/f_c:6.3f} {abs(R):.4f} "
          f"{-np.degrees(np.angle(R)):5.1f} {abs(1-R):.4f} {r_layer:.4f} "
          f"{infer_K(r_layer, w, Z)/K_unit:.3f}")
for f in (1 * giga, f_best, 100 * giga):
    r = abs(spring_R(2 * np.pi * f, K, Z))
    print(f"first-order K error for 0.01 error in |R| at {f/giga:.2f} GHz: "
          f"{1/(r*(1-r**2)):.1f} %")
print(f"half-wave frequency of residue: {f_half/giga:.0f} GHz")
print(f"|R| there, lossless layer and spring: {R_half_layer:.4f}, "
      f"{R_half_spring:.4f}")

# ---- size of neglected effects where |R| is most sensitive to K ----
R0 = abs(layer_RT(w_b, M_l, rho_l, d_l, Z)[0])


def report(name, r, reference):
    shift = infer_K(r, w_b, Z) / infer_K(reference, w_b, Z) - 1
    print(f"  {name}: {r-reference:+.4f}, {100*shift:+.2f} %")


print(f"neglected effects at {f_best/giga:.2f} GHz: change of |R|, of K:")
report("residue inertia and finite thickness", R0, R_b)
loss_l, loss_W, dC44, heat, softening = 0.05, 0.01, 5 * giga, 10.0, 0.003
R_loss, T_loss = layer_RT(w_b, M_l * (1 - 1j * loss_l), rho_l, d_l, Z)
absorbed = 1 - abs(R_loss)**2 - abs(T_loss)**2
assert absorbed > 0
report(f"residue loss tangent {loss_l} (assumed)", abs(R_loss), R0)
C111 = (C11 + 2 * C12 + 4 * (C44 + dC44)) / 3
Z111 = np.sqrt(rho_W * C111)
report(f"[100]/[111] grains, C44 off by {dC44/giga:.0f} GPa",
       abs(layer_RT(w_b, M_l, rho_l, d_l, Z, Z111)[0]), R0)
Z_lossy = Z * np.sqrt(1 - 1j * loss_W)
report(f"W loss tangent {loss_W} (assumed), at interface",
       abs(layer_RT(w_b, M_l, rho_l, d_l, Z_lossy)[0]), R0)
k_lossy = w_b / (c * np.sqrt(1 - 1j * loss_W))
path_factor = np.exp(-k_lossy.imag * 2 * film)
report("same W loss on echo path, uncorrected", R0 * path_factor, R0)
report(f"heating {heat:.0f} K, softening {100*softening:.1f} %/K (assumed)",
       abs(layer_RT(w_b, M_l * (1 - softening * heat), rho_l, d_l, Z)[0]), R0)
strain_in, nonlinear = 3e-5, 10.0
strain_l = strain_in * C11 / M_l
report(f"nonlinearity {nonlinear:.0f} x strain (assumed), held at peak",
       abs(layer_RT(w_b, M_l * (1 - nonlinear * strain_l), rho_l, d_l,
                    Z)[0]), R0)
print(f"energy absorbed in lossy residue: {100*absorbed:.2f} %")
print(f"echo amplitude kept on path in lossy W: {path_factor:.4f}")
print(f"incident strain (assumed): {strain_in:.1e}")
print(f"largest residue strain: {100*strain_l:.3f} %")
spot = 5 * micro
wavelength = c / f_best
print(f"acoustic wavelength in W: {wavelength/nano:.0f} nm")
print(f"diffraction length for {spot/micro:.0f} um spot radius: "
      f"{np.pi*spot**2/wavelength/micro:.0f} um")
print("no test failed")
```

Output:

```
largest lattice error in R and T: 7.2e-05
largest lattice error in step response: 4.9e-05
free limit, velocity half a cell off face / incident: 1.9995
layer-spring difference in R at corner, 2 nm: 1.21e-03
same for 0.2 nm at equal K: 1.21e-04
heavy-layer test, R layer / R spring: 0.7500
W density (rough): 19300 kg/m3
W C11, C12, C44 (rough): 520, 200, 160 GPa
W anisotropy ratio 2C44/(C11-C12): 1.000
W longitudinal speed: 5191 m/s
W impedance Z: 100.2 MPa s/m
residue modulus, density, thickness (assumed): 10 GPa, 1200 kg/m3, 2 nm
residue impedance: 3.46 MPa s/m
(Z_l/Z)^2: 1.20e-03
spring stiffness K: 5.00 GPa/nm = 5.00e+18 N/m3
corner angular frequency: 9.982e+10 rad/s
corner frequency: 15.89 GHz
relaxation time 1/w_c: 10.02 ps
film thickness (chosen): 500 nm
echo round trip 2h/c: 192.7 ps
f/GHz, f/f_c, |R|, lead/deg, |T|, |R| layer, inferred K/(GPa/nm):
    1.00  0.063 0.0628  86.4 0.9980 0.0627 5.006
   11.23  0.707 0.5774  54.7 0.8165 0.5767 5.008
   15.89  1.000 0.7071  45.0 0.7071 0.7064 5.010
   50.00  3.147 0.9530  17.6 0.3028 0.9522 5.046
  100.00  6.294 0.9876   9.0 0.1569 0.9868 5.168
first-order K error for 0.01 error in |R| at 1.00 GHz: 16.0 %
first-order K error for 0.01 error in |R| at 11.23 GHz: 2.6 %
first-order K error for 0.01 error in |R| at 100.00 GHz: 41.1 %
half-wave frequency of residue: 722 GHz
|R| there, lossless layer and spring: 0.0000, 0.9998
neglected effects at 11.23 GHz: change of |R|, of K:
  residue inertia and finite thickness: -0.0006, +0.16 %
  residue loss tangent 0.05 (assumed): -0.0136, +3.59 %
  [100]/[111] grains, C44 off by 5 GPa: +0.0012, -0.32 %
  W loss tangent 0.01 (assumed), at interface: +0.0014, -0.36 %
  same W loss on echo path, uncorrected: -0.0379, +10.37 %
  heating 10 K, softening 0.3 %/K (assumed): +0.0117, -3.00 %
  nonlinearity 10 x strain (assumed), held at peak: +0.0061, -1.56 %
energy absorbed in lossy residue: 4.50 %
echo amplitude kept on path in lossy W: 0.9343
incident strain (assumed): 3.0e-05
largest residue strain: 0.156 %
acoustic wavelength in W: 462 nm
diffraction length for 5 um spot radius: 170 um
no test failed
```
